# The screened ion–ion pair potential and its oscillating tail

## Premises and conventions

I want the effective interaction between two ions of a simple metal once the conduction electrons have adjusted to them, and its form at large separation. I use Gaussian units, so that two electrons repel with energy $e^2/r$, and I write $a_0=\hbar^2/me^2$. My Fourier convention, and the Coulomb interaction in it, are

$$h(\mathbf q)=\int d^3r\,h(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r},\qquad v(q)=\frac{4\pi e^2}{q^2}.$$

I adopt four premises.

1. There are $N$ ions of charge $Ze$ at fixed positions $\mathbf R_i$ in a large periodic box of volume $V=N\Omega$. I compare arrangements at the same atomic volume $\Omega$. The cores do not overlap, and the ions repel as point charges.
2. The electrons have mass $m$ and mean density $n=Z/\Omega$, and are in their unpolarised ground state. Thus $k_F=(3\pi^2n)^{1/3}$ and $E_F=\hbar^2k_F^2/2m$.
3. Each ion acts on an electron through a local, spherical, bare pseudopotential $w(r)$. It is bounded and piecewise smooth inside a core radius $r_c$, and equals $-Ze^2/r$ outside.
4. I keep the energy to second order in $w$ and treat the electron response in the random-phase approximation (RPA).

By premise 3, $w(r)+Ze^2/r$ is integrable and vanishes outside the core, so its transform is real, smooth and even in $q$. I can therefore write

$$w(q)=-Z\,v(q)\,M,\tag{1}$$

where $M$ is a smooth, even function of $q$ that equals 1 at $q=0$. One integration by parts in the radial transform gives $w(q)=O(q^{-2})$ at large $q$, and $M$ and its derivatives stay bounded there.

## From the second-order energy to a pair potential

The ions together produce the potential

$$U_{\mathbf q}=w(q)\sum_i e^{-i\mathbf q\cdot\mathbf R_i}.$$

At $q=0$ the divergent electron–electron, ion–ion and electron–ion Coulomb terms cancel by neutrality. What remains of them is independent of the positions, so I work with $q\neq0$.

I switch the potential on as $\zeta U$, with $\zeta$ running from 0 to 1. The static response function $\chi$ of the interacting uniform gas is defined by $\delta n_{\mathbf q}=\chi(q)\,\zeta U_{\mathbf q}$. The uniform part of the density does not couple to components with $q\ne0$, so the Hellmann–Feynman theorem gives

$$\frac{dE}{d\zeta}=\int d^3r\,U(\mathbf r)\,\delta n(\mathbf r)=\frac{\zeta}{V}\sum_{\mathbf q\neq0}\chi(q)\,|U_{\mathbf q}|^2 .$$

Integration over $\zeta$ supplies a factor $1/2$:

$$E^{(2)}=\frac1{2V}\sum_{\mathbf q\neq0}\chi(q)\,|w(q)|^2\sum_{i,j}e^{i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)}.$$

The terms with $i=j$ do not depend on the positions. The terms with $i\ne j$ have the same form as the direct repulsion of the ions, in which $Z^2v(q)$ stands in place of $\chi|w|^2$. Adding the two, and collecting all position-independent terms in $E_0(\Omega)$, I obtain

$$E=E_0(\Omega)+\frac12\sum_{i\neq j}\Phi(|\mathbf R_i-\mathbf R_j|),$$

$$\boxed{\Phi(q)=\frac{4\pi Z^2e^2}{q^2}+\chi(q)\,|w(q)|^2 .}\tag{2}$$

I show below that $\Phi(q)$ is finite as $q\to0$. Restoring the $q=0$ term in the Fourier sum therefore shifts $E_0$ by another constant.

## The response function

For independent electrons with energies $E_k=\hbar^2k^2/2m$ and occupations $f_{\mathbf k}$, first-order perturbation theory gives

$$\chi_0(q)=2\int\!\frac{d^3k}{(2\pi)^3}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_k-E_{|\mathbf k+\mathbf q|}}
=-\frac{8m}{\hbar^2}\,\mathrm P\!\!\int_{k<k_F}\!\frac{d^3k}{(2\pi)^3}\,\frac1{q^2+2\mathbf k\cdot\mathbf q}.$$

The factor 2 counts spin, and P denotes the principal value. The second form follows because the substitution $\mathbf k\to-\mathbf k-\mathbf q$ turns the term with $f_{\mathbf k+\mathbf q}$ into the term with $f_{\mathbf k}$.

The integral over the cosine of the angle between $\mathbf k$ and $\mathbf q$ is $(2kq)^{-1}\ln|(q+2k)/(q-2k)|$. With $x=q/2k_F$ and $t=k/k_F$, this leaves

$$\chi_0=-D\,F(x),\qquad D=\frac{mk_F}{\pi^2\hbar^2}=\frac{3n}{2E_F},$$

$$F(x)=\frac1{2x}\int_0^1 t\,\ln\left|\frac{x+t}{x-t}\right|dt=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right|.\tag{3}$$

I did the last integral by parts, taking $(t^2-x^2)/2$ as the antiderivative of $t$. The integral form shows that the Lindhard function $F$ is positive. The closed form shows that it is even, with $F(0)=1$, $F(1)=1/2$ and $F\simeq1/3x^2$ at large $x$. For $x\ge0$ it is smooth except at $x=1$.

In the RPA the electrons respond as independent particles to the external potential plus the Hartree potential of the induced density. Solving $\delta n=\chi_0\,(U+v\,\delta n)$ gives

$$\chi=\frac{\chi_0}{\varepsilon},\qquad \varepsilon=1-v\chi_0=1+\frac{\lambda F(x)}{x^2},\qquad \lambda=D\,v(2k_F)=\frac1{\pi k_Fa_0}.\tag{4}$$

Since $F>0$, the dielectric function has no zero at real $q$.

## The potential in real space

Equation (4) implies $v\chi=1/\varepsilon-1$. Together with (1), this turns (2) into

$$\Phi(q)=Z^2v(q)\left[1-M^2+\frac{M^2}{\varepsilon}\right].$$

As $q\to0$, $1-M^2$ is of order $q^2$ and $v/\varepsilon\to1/D$. Hence $\Phi(q)$ is finite there: the electrons cancel the Coulomb singularity of the ions.

For a spherical function the inverse transform is $\Phi(r)=(2\pi^2r)^{-1}\int_0^\infty q\,\Phi(q)\sin qr\,dq$. I set $y=2k_Fr$ and regard $M$ as a function of $x$ from here on. Then

$$\Phi(r)=\frac{Z^2e^2}{r}\,\frac2\pi\int_0^\infty g(x)\sin xy\,dx,\qquad g(x)=\frac{1-M^2}{x}+\frac{xM^2}{x^2+\lambda F}.\tag{5}$$

Using $\int_0^\infty x^{-1}\sin xy\,dx=\pi/2$, I can separate the direct repulsion from the part carried by the electrons:

$$\Phi(r)=\frac{Z^2e^2}{r}\left[1-\frac2\pi\int_0^\infty\frac{\lambda F\,M^2}{x^2+\lambda F}\,\frac{\sin xy}{x}\,dx\right].\tag{6}$$

The integrand here falls as $x^{-5}$, and I use this form for numerical work.

## Isolating the singularity at $2k_F$

The function $g$ is odd and smooth near $x=0$, and it decays at infinity together with its derivatives. Repeated integration by parts in (5) therefore produces no end-point terms, and any part of $g$ that is also smooth at $x=1$ contributes less than every power of $1/y$. The power-law tail is fixed by the non-analytic terms of $g$ at $x=1$.

To find them I put $s=x-1$ and $F=\tfrac12+\delta$. Equation (3) gives

$$x\,\delta=\frac s2\left(1+\frac s2\right)\bigl[\ln|s|-\ln(2+s)\bigr],$$

so $\delta$ vanishes as $s\ln|s|$. With the smooth function $d(x)=x^2+\lambda/2$, the second term of $g$ expands as

$$\frac{xM^2}{d+\lambda\delta}=\frac{xM^2}{d}-\frac{\lambda M^2}{d^2}\,x\delta+\frac{\lambda^2xM^2}{d^3}\,\delta^2+O(\delta^3).$$

At $x=1$, $d$ equals $\varepsilon_1\equiv\varepsilon(2k_F)=1+\lambda/2$. The term linear in $\delta$ thus carries two powers of $1/\varepsilon_1$, one for each ion.

I assume $M(1)\neq0$ and expand the smooth prefactors in $s$. Dropping terms that contain no $\ln|s|$, I find

$$g_{\rm sing}=-\frac B2\,(s+\kappa s^2)\ln|s|+\frac{B\lambda}{4\varepsilon_1}\,s^2\bigl(\ln^2|s|-2\ln2\,\ln|s|\bigr)+O(s^3\ln^3|s|),\tag{7}$$

$$B=\frac{\lambda M(1)^2}{\varepsilon_1^2},\qquad \kappa=\frac12+\frac{2M'(1)}{M(1)}-\frac4{\varepsilon_1}.$$

Here $\kappa$ is the logarithmic derivative of $(1+s/2)M^2/d^2$ at $s=0$.

## Transforming the singular terms

By the standard theorem on Fourier integrals with an isolated singularity, each term of (7) may be transformed over the whole $s$ axis, with a convergence factor $e^{-\eta|s|}$ and $\eta\to0^+$. I write $\mathcal T[h]=\int h(s)\,e^{isy}ds$. A term $h$ then contributes $\mathrm{Im}\,(e^{iy}\mathcal T[h])$ to the integral in (5).

Euler's integral $\int_0^\infty s^ae^{-(\eta-iy)s}ds=\Gamma(1+a)/(\eta-iy)^{1+a}$, added to its complex conjugate, gives

$$\mathcal T\bigl[|s|^a\bigr]=-\frac{2\,\Gamma(1+a)\sin(\pi a/2)}{y^{1+a}}.$$

Differentiating once and twice with respect to $a$ at $a=0$, I get

$$\mathcal T[\ln|s|]=-\frac\pi y,\qquad \mathcal T[\ln^2|s|]=\frac{2\pi(\ln y+\gamma)}{y},$$

where $\gamma$ is Euler's constant. Each factor of $s$ acts as $-i\,d/dy$, so

$$\mathcal T[s\ln|s|]=-\frac{i\pi}{y^2},\qquad \mathcal T[s^2\ln|s|]=\frac{2\pi}{y^3},\qquad \mathcal T[s^2\ln^2|s|]=-\frac{4\pi\left(\ln y+\gamma-\frac32\right)}{y^3}.$$

The first transform is imaginary and produces $\cos y$. The other two are real and produce $\sin y$. By the same rule the remainder in (7) contributes $O(y^{-4}\ln^2y)$. Inserting these in (5), with $1/r=2k_F/y$, gives

$$\Phi(r)=\frac{A}{y^3}\left[\cos y-\frac{2C(y)}{y}\sin y+O\!\left(\frac{\ln^2y}{y^2}\right)\right],\tag{8}$$

$$A=2k_FZ^2e^2B,\qquad C(y)=\kappa+\frac{\lambda}{\varepsilon_1}\left(\ln2y+\gamma-\frac32\right).$$

## The amplitude in terms of the form factor

I define the screened form factor, an energy, by $W(q)=w(q)/[\Omega\,\varepsilon(q)]$. From (4) and $D=3n/2E_F$ I have $n\,v(2k_F)=\tfrac23E_F\lambda$, so (1) gives

$$W(2k_F)=-\frac23\,E_F\,\frac{\lambda M(1)}{\varepsilon_1},\qquad B=\frac{9\,|W(2k_F)|^2}{4E_F^2\,\lambda}.$$

The definition of $\lambda$ also gives $k_Fe^2/\lambda=\pi\hbar^2k_F^2/m=2\pi E_F$. Hence $A=9\pi Z^2|W(2k_F)|^2/E_F$, and the leading term of (8) is

$$\boxed{\Phi(r)\to\frac{9\pi Z^2\,|W(2k_F)|^2}{E_F}\,\frac{\cos2k_Fr}{(2k_Fr)^3}.}\tag{9}$$

This holds under premises 1–4, with $W(2k_F)\ne0$, as $r\to\infty$ at fixed density and pseudopotential. The period $\pi/k_F$ is set by the electron density. The pseudopotential enters through its value at $2k_F$, and the sign of that value drops out. The second term of (8) is small against the envelope $A/y^3$ when $y\gg2|C(y)|$.

## Electrons at a finite temperature

For a melt I relax premise 2 and give the electrons a temperature $T$, with $\tau=k_BT/E_F\ll1$. The Fermi function can be written $f(E_k)=\int dE\,[-f'(E)]\,\Theta(E-E_k)$, and $\chi_0$ is linear in the occupations. The thermal $\chi_0$ is therefore the ground-state one averaged over Fermi energies $E$ with weight $-f'(E)$. The tail (9) came from the term linear in the singular part of $\chi_0$, so I apply the same average to it.

As further premises I set the chemical potential to $E_F$ and hold the envelope, including $\varepsilon_1$, at its ground-state value. With $u=(E-E_F)/k_BT$ the phase is $y\sqrt{1+\tau u}$, which I linearise to $y+y\tau u/2$ for $y\tau^2\ll1$. Then

$$\int_{-\infty}^{\infty}\frac{\cos(y+y\tau u/2)}{4\cosh^2(u/2)}\,du=\frac{\xi}{\sinh\xi}\cos y,\qquad \xi=\frac{\pi\tau y}{2}=\frac{r}{\ell_T},\qquad \ell_T=\frac{E_F}{\pi k_Fk_BT}.\tag{10}$$

Temperature thus multiplies the leading tail by $\xi/\sinh\xi$ and leaves its period unchanged.

## Numerical illustration: a model melt of the lead type

I take a model of a lead-like contact metal at its melting point. All its parameters are assumed: valence $Z$ = 4, atomic volume $\Omega$ = 30 Å³, core radius $r_c$ = 0.6 Å and melting temperature $T$ = 600 K. The results belong to this model and are not data for lead.

For the pseudopotential I assume an empty core, $w(r)=0$ for $r<r_c$. Removing the core region from the Coulomb potential gives

$$w(q)=-Zv(q)+\frac{4\pi Ze^2}{q}\int_0^{r_c}\sin qr\,dr=-Zv(q)\cos qr_c .$$

Thus $M=\cos bx$ with $b=2k_Fr_c$, and $M'(1)/M(1)=-b\tan b$.

The assumed density gives $k_F$ = 1.58 Å⁻¹, $E_F$ = 9.52 eV, $\lambda$ = 0.381 and $\varepsilon_1$ = 1.19. The core gives $b$ = 1.90, $M(1)$ = −0.320 and $\kappa$ = 8.37. The screened form factor is $W(2k_F)$ = 0.649 eV, which is 0.068 of $E_F$. The tail has amplitude $A$ = 20.0 eV and period 1.99 Å.

The table compares the quadrature of (6) with the two asymptotic forms, all for ground-state electrons.

| $r$ (Å) | $y$ | Full potential (6), meV | Leading tail (9), meV | Two terms (8), meV |
|---|---|---|---|---|
| 3 | 9.48 | 563 | −23.5 | −20.9 |
| 3.5 | 11.1 | 220 | 1.00 | 25.2 |
| 6 | 19.0 | 3.05 | 2.92 | 2.59 |
| 6.5 | 20.5 | −2.54 | −0.290 | −2.36 |
| 20 | 63.2 | 0.0632 | 0.0734 | 0.0643 |
| 20.5 | 64.8 | −0.0487 | −0.0285 | −0.0486 |

At 3 Å the full potential is positive while the leading tail is negative, so at this distance I need (6). At the two largest distances the two-term form agrees with (6) within 5 percent. The coefficient $2C/y$ of the sine term is still 0.30 at 20.5 Å, where the leading term alone gives 0.58 of the full value.

At the assumed melting temperature, $k_BT$ = 51.7 meV and $\tau$ = 0.0054, so that $\ell_T$ = 37.1 Å. By (10) the leading tail is multiplied by 0.996 at 6 Å and by 0.953 at 20 Å. Its envelope in the model melt is then 0.057 times $k_BT$ at the first of these distances and 0.0015 times $k_BT$ at the second.